# Quasi-elastic polar-optical scattering and the high-temperature mobility: a numerical check

```python
# RESULT UNDER TEST: polar-optical scattering in a nondegenerate parabolic band.
# For kT >> hbar*omega and E >> hbar*omega it is quasi-elastic, with
#   tau(E) = 2 sqrt(2) pi eps_p hbar^2 sqrt(E) / (e^2 sqrt(m) kT)
#   mobility = 16 sqrt(2 pi) eps_p hbar^2 / (3 e m^(3/2) sqrt(kT))
# m: band mass; eps_p = eps0/(1/kappa_inf - 1/kappa_static);
# hw: phonon energy; x = kT/hw; eps = E/hw; N: phonon occupation;
# k: wavevector in units sqrt(2 m omega/hbar), so k^2 = eps;
# alpha: Froehlich constant; phi(E): exact "relaxation time" function that
# solves the linearised Boltzmann equation with inelastic scattering.
import numpy as np
import scipy.constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import gamma, gammainc

e, hbar, kB, eps0 = sc.e, sc.hbar, sc.k, sc.epsilon_0
meV = 1e-3 * e
mass_ratio, kappa_inf, kappa_static = 0.07, 11.0, 13.0
m = mass_ratio * sc.m_e
eps_p = eps0 / (1 / kappa_inf - 1 / kappa_static)
hw_hard, hw_soft = 35 * meV, 2.5 * meV
temperatures = [300.0, 600.0, 900.0]


def froehlich_alpha(hw):
    return e**2 * np.sqrt(m) / (4 * np.pi * eps_p * hbar * np.sqrt(2 * hw))


def tau_limit(E, kT):
    return (2 * np.sqrt(2) * np.pi * eps_p * hbar**2 * np.sqrt(E)
            / (e**2 * np.sqrt(m) * kT))


def mobility_limit(kT):
    return (16 * np.sqrt(2 * np.pi) * eps_p * hbar**2
            / (3 * e * m**1.5 * np.sqrt(kT)))


def in_kernel(k, kp, L):
    return -kp / k**2 + (k**2 + kp**2) * L / (2 * k**3)


def solve_ladder(eta, x):
    """phi at eps = eta, eta+1, ... in units of 1/(alpha*omega)."""
    n = int(40 * x) + 30
    N = 1 / np.expm1(1 / x)
    eps = eta + np.arange(n + 1)
    k = np.sqrt(eps)
    L = 2 * np.arcsinh(k)          # logarithm linking rung j and rung j+1
    out_abs = L[:n] / k[:n]
    in_abs = in_kernel(k[:n], k[1:], L[:n])
    out_em, in_em = np.zeros(n), np.zeros(n)
    out_em[1:] = L[:n - 1] / k[1:n]
    in_em[1:] = in_kernel(k[1:n], k[:n - 1], L[:n - 1])
    band = np.zeros((3, n))
    band[0, 1:] = -N * in_abs[:-1]
    band[1] = N * out_abs + (N + 1) * out_em
    band[2, :-1] = -(N + 1) * in_em[1:]
    return eps[:n], solve_banded((1, 1), band, np.ones(n))


nodes, weights = np.polynomial.legendre.leggauss(40)
nodes, weights = (nodes + 1) / 2, weights / 2


def mean_phi(x):
    """Mobility average of phi, in units of 1/(alpha*omega)."""
    total = 0.0
    for t, w in zip(nodes, weights):
        eps, phi = solve_ladder(t * t, x)
        total += 2 * t * w * np.sum(phi * eps**1.5 * np.exp(-eps / x))
    return total / (gamma(2.5) * x**2.5)


def mobility_full(hw, kT):
    return e / m * hbar / (froehlich_alpha(hw) * hw) * mean_phi(kT / hw)


def ratio_full(x):
    return mean_phi(x) / (gamma(3) / gamma(2.5) / (2 * np.sqrt(x)))


def exponent(x):
    return np.log(mean_phi(1.01 * x) / mean_phi(x / 1.01)) / np.log(1.01**2)


def golden_rule(E, hw, occupation, sign, weight):
    """Golden-rule sum over final states; sign +1 absorbs, -1 emits."""
    k = np.sqrt(2 * m * E) / hbar
    kp = np.sqrt(2 * m * (E + sign * hw)) / hbar

    def integrand(u):              # u = ln(q/k); d(cos) = -q dq/(k kp)
        c = (k**2 + kp**2 - (k * np.exp(u))**2) / (2 * k * kp)
        return weight(c, kp / k) / (k * kp)
    angular = quad(integrand, np.log(abs(kp - k) / k),
                   np.log((kp + k) / k), epsabs=0, epsrel=1e-10)[0]
    coupling = e**2 * hw / (2 * eps_p)
    return (2 * np.pi / hbar * coupling * occupation
            * m * kp / hbar**2 / (4 * np.pi**2) * angular)


def both_channels(E, hw, kT, weight):
    N = 1 / np.expm1(hw / kT)
    return (golden_rule(E, hw, N, 1, weight)
            + golden_rule(E, hw, N + 1, -1, weight))


def count_all(c, r):
    return 1.0


def momentum_loss(c, r):
    return 1 - r * c


# Coupling: phonon exchange must account for the static part of screening.
volume, q_test = (20e-9)**3, 0.3e9
g = np.sqrt(e**2 * hw_hard / (2 * eps_p * volume * q_test**2)) / hw_hard
lower = np.diag(np.sqrt(np.arange(1, 25)), 1)


def ground(coupling):
    return np.linalg.eigvalsh(np.diag(np.arange(25.0))
                              + coupling * (lower + lower.T))[0]


exchange = (ground(2 * g) - 2 * ground(g)) * hw_hard
coulomb_change = (e**2 / (eps0 * volume * q_test**2)
                  * (1 / kappa_static - 1 / kappa_inf))
assert abs(exchange / coulomb_change - 1) < 1e-8

# Closed angular integrals against golden-rule quadrature.
alpha_omega = froehlich_alpha(hw_hard) * hw_hard / hbar
for eps_test, sign in [(0.3, 1), (2.7, 1), (1.4, -1), (6.0, -1)]:
    k, kp = np.sqrt(eps_test), np.sqrt(eps_test + sign)
    L = np.log((k + kp) / abs(k - kp))
    E = eps_test * hw_hard
    out = golden_rule(E, hw_hard, 1, sign, count_all)
    inn = golden_rule(E, hw_hard, 1, sign, lambda c, r: r * c)
    assert abs(out / (alpha_omega * L / k) - 1) < 1e-7
    assert abs(inn / (alpha_omega * in_kernel(k, kp, L)) - 1) < 1e-7

# Momentum loss tends to the elastic law; total rate keeps a logarithm.
kT_test = 50 * hw_soft
loss = both_channels(kT_test, hw_soft, kT_test, momentum_loss)
total = both_channels(kT_test, hw_soft, kT_test, count_all)
assert abs(loss * tau_limit(kT_test, kT_test) - 1) < 2e-3
assert abs(total / loss / np.log(4 * 50) - 1) < 5e-3

# Full inelastic solution: sqrt(E) law and 1/T law.
eps_grid, phi50 = solve_ladder(0.5, 50.0)
for j in (25, 50, 200):
    assert abs(phi50[j] / (np.sqrt(eps_grid[j]) / 100) - 1) < 5e-3
phi_cold, phi_hot = solve_ladder(0.5, 25.0)[1], solve_ladder(0.5, 100.0)[1]
assert abs(phi_cold[50] / phi_hot[50] / 4 - 1) < 1e-2

# Thermal average of the limiting tau, from the definition of mobility.
kT300 = kB * 300
top = quad(lambda z: (2 * z * kT300 / m) * tau_limit(z * kT300, kT300) * 1e12
           * np.sqrt(z) * np.exp(-z), 0, 60)[0] / 1e12
bottom = quad(lambda z: np.sqrt(z) * np.exp(-z), 0, 60)[0]
assert abs(e * top / (3 * kT300 * bottom) / mobility_limit(kT300) - 1) < 1e-6


# Variational bound with trial phi ~ sqrt(E), and the leading correction.
def ratio_variational(x):
    def integrand(z):
        eps = z * x
        k, kp = np.sqrt(eps), np.sqrt(eps + 1)
        return x * np.exp(-z) * (2 * eps * (eps + 1) + (kp**3 - k**3)
                                 * (kp - k) * 2 * np.arcsinh(k))
    return 4 * x**4 * np.expm1(1 / x) / quad(integrand, 0, 60, limit=200)[0]


def ratio_expansion(x):
    return 1 - (3 / 16 * (np.log(4 * x) - np.euler_gamma) - 1 / 6) / x**2


table_x = [0.5, 1.0, 2.0, 5.0, 10.0, 50.0]
table_full = [ratio_full(x) for x in table_x]
table_var = [ratio_variational(x) for x in table_x]
for full, var in zip(table_full[:5], table_var[:5]):
    assert full > var
for x in (50.0, 100.0):
    predicted = ratio_expansion(x)
    assert abs(ratio_full(x) - predicted) < 0.1 * abs(1 - predicted)
exponent50 = exponent(50.0)
assert abs(exponent50 + 0.5) < 2e-3

# At fixed dielectric constants the phonon energy drops out.
mu_soft = mobility_full(hw_soft, kT300)
mu_softer = mobility_full(hw_soft / 2, kT300)
assert abs(mu_softer / mu_soft - 1) < 1e-2
assert abs(mu_softer / mobility_limit(kT300) - 1) < 1e-2

# Share of the limiting mobility integral from carriers with E < hw.
assert abs(gammainc(3, 1 / 50) * 6 * 50**3 - 1) < 0.03


# Neglected effects for the example.
def nonparabolic_average(a):
    """<v^2 tau> in units of kT for E(1+aE)=k^2; elastic polar tau ~ v."""
    k = np.linspace(0, 10, 10001)
    E = 2 * k**2 / (1 + np.sqrt(1 + 4 * a * k**2))
    v = np.gradient(E, k)
    f = np.exp(-E) * k**2
    return np.sum(v**3 * f) / np.sum(f)


parabolic = nonparabolic_average(0.0)
assert abs(parabolic / (32 / np.sqrt(np.pi)) - 1) < 1e-4
gap, valley_gap, valley_mass, hole_mass = 1.4 * e, 0.3 * e, 0.55, 0.5
density = 1e21
deformation, stiffness = 8 * e, 1.4e11
field = 1e4


def band_density(mass, kT):
    return 2 * (mass * sc.m_e * kT / (2 * np.pi * hbar**2))**1.5


def neglected(T, mu):
    kT = kB * T
    k = np.sqrt(2 * m * kT) / hbar
    tau = tau_limit(kT, kT)
    Nc = band_density(mass_ratio, kT)
    a = kT * (1 - mass_ratio)**2 / gap
    r = band_density(valley_mass, kT) / Nc * np.exp(-valley_gap / kT)
    s2 = density * e**2 / (kappa_inf * eps0 * kT) / k**2
    screened = quad(lambda c: (1 - c) * 2 * (1 - c)
                    / (2 * (1 - c) + s2)**2, -1, 1, limit=200)[0]
    acoustic = (2 * np.pi / hbar * deformation**2 * kT / stiffness
                * m * k / (2 * np.pi**2 * hbar**2))
    ni = np.sqrt(Nc * band_density(hole_mass, kT)) * np.exp(-gap / (2 * kT))
    return [100 * (nonparabolic_average(a) / parabolic - 1),
            100 * r / (1 + r), density / Nc, 100 * (1 - screened),
            100 * acoustic * tau, hbar / (tau * kT), ni * 1e-6,
            100 * mu * field / np.sqrt(3 * kT / m)]


print(f"band mass: {mass_ratio} m_e")
print(f"kappa_inf: {kappa_inf}, kappa_static: {kappa_static}")
print(f"III-V-like phonon energy: {hw_hard/meV:.1f} meV")
print(f"soft-mode phonon energy: {hw_soft/meV:.1f} meV")
print(f"alpha, III-V-like: {froehlich_alpha(hw_hard):.4f}")
print(f"alpha, soft mode: {froehlich_alpha(hw_soft):.4f}")
print("Full Boltzmann mobility / limiting formula:")
for x, full, var in zip(table_x, table_full, table_var):
    print(f"  kT/hw={x:4.1f}: full {full:.5f}, variational {var:.5f}")
print(f"expansion of this ratio at kT/hw=50: {ratio_expansion(50):.5f}")
print(f"mobility exponent at kT/hw=50: {exponent50:.4f}")
print("III-V-like case:")
mu_hard = []
for T in temperatures:
    kT = kB * T
    mu_hard.append(mobility_full(hw_hard, kT))
    print(f"  {T:.0f} K: kT = {kT/meV:.2f} meV, kT/hw = {kT/hw_hard:.3f}")
    print(f"    limiting tau at E=kT: {tau_limit(kT, kT)*1e15:.1f} fs")
    print(f"    limiting mobility: {mobility_limit(kT)*1e4:.0f} cm2/Vs")
    print(f"    full mobility: {mu_hard[-1]*1e4:.0f} cm2/Vs")
    print(f"    full local exponent: {exponent(kT/hw_hard):.3f}")
print("Soft-mode case at 300 K:")
x_soft = kT300 / hw_soft
collisions = (both_channels(kT300, hw_soft, kT300, count_all)
              / both_channels(kT300, hw_soft, kT300, momentum_loss))
print(f"  kT/hw: {x_soft:.2f}")
print(f"  full mobility: {mu_soft*1e4:.0f} cm2/Vs")
print(f"  full local exponent: {exponent(x_soft):.4f}")
print(f"  collisions per momentum relaxation, E=kT: {collisions:.2f}")
print(f"  rms energy change in that time: "
      f"{np.sqrt(collisions)*hw_soft/meV:.2f} meV")
print(f"  limiting mobility share from E<hw: {100*gammainc(3, 1/x_soft):.4f} %")
print("Inputs for neglected effects (rough):")
print(f"  gap {gap/e:.1f} eV, satellite valley at {valley_gap/e:.1f} eV")
print(f"  valley DOS mass {valley_mass} m_e, hole mass {hole_mass} m_e")
print(f"  density {density*1e-6:.0e} cm^-3, field {field/1e5:.1f} kV/cm")
print(f"  deformation potential {deformation/e:.0f} eV, "
      f"stiffness {stiffness/1e9:.0f} GPa")
print("Neglected effects at 300, 600, 900 K:")
labels = ["nonparabolic change of elastic mobility (%)", "satellite occupation (%)",
          "density / band density of states", "screening cut of elastic polar rate (%)",
          "acoustic / limiting polar rate, E=kT (%)", "hbar/(tau kT), E=kT",
          "intrinsic density, central valley only, fixed gap (cm^-3)", "drift / thermal speed (%)"]
columns = [neglected(T, mu) for T, mu in zip(temperatures, mu_hard)]
for label, values in zip(labels, zip(*columns)):
    print(f"  {label}: " + ", ".join(f"{value:.3g}" for value in values))
print("all good")
```

Running it gives:

```
band mass: 0.07 m_e
kappa_inf: 11.0, kappa_static: 13.0
III-V-like phonon energy: 35.0 meV
soft-mode phonon energy: 2.5 meV
alpha, III-V-like: 0.0730
alpha, soft mode: 0.2730
Full Boltzmann mobility / limiting formula:
  kT/hw= 0.5: full 2.84100, variational 1.10654
  kT/hw= 1.0: full 1.22633, variational 0.95939
  kT/hw= 2.0: full 1.00871, variational 0.96560
  kT/hw= 5.0: full 0.99182, variational 0.98824
  kT/hw=10.0: full 0.99631, variational 0.99580
  kT/hw=50.0: full 0.99972, variational 0.99971
expansion of this ratio at kT/hw=50: 0.99971
mobility exponent at kT/hw=50: -0.4995
III-V-like case:
  300 K: kT = 25.85 meV, kT/hw = 0.739
    limiting tau at E=kT: 150.0 fs
    limiting mobility: 5669 cm2/Vs
    full mobility: 8952 cm2/Vs
    full local exponent: -1.597
  600 K: kT = 51.70 meV, kT/hw = 1.477
    limiting tau at E=kT: 106.0 fs
    limiting mobility: 4009 cm2/Vs
    full mobility: 4225 cm2/Vs
    full local exponent: -0.722
  900 K: kT = 77.56 meV, kT/hw = 2.216
    limiting tau at E=kT: 86.6 fs
    limiting mobility: 3273 cm2/Vs
    full mobility: 3278 cm2/Vs
    full local exponent: -0.558
Soft-mode case at 300 K:
  kT/hw: 10.34
  full mobility: 5649 cm2/Vs
  full local exponent: -0.4951
  collisions per momentum relaxation, E=kT: 3.71
  rms energy change in that time: 4.81 meV
  limiting mobility share from E<hw: 0.0140 %
Inputs for neglected effects (rough):
  gap 1.4 eV, satellite valley at 0.3 eV
  valley DOS mass 0.55 m_e, hole mass 0.5 m_e
  density 1e+15 cm^-3, field 0.1 kV/cm
  deformation potential 8 eV, stiffness 140 GPa
Neglected effects at 300, 600, 900 K:
  nonparabolic change of elastic mobility (%): -13.5, -24, -32.4
  satellite occupation (%): 0.0201, 6.24, 31.5
  density / band density of states: 0.00215, 0.000761, 0.000414
  screening cut of elastic polar rate (%): 0.503, 0.149, 0.0722
  acoustic / limiting polar rate, E=kT (%): 2.75, 5.5, 8.25
  hbar/(tau kT), E=kT: 0.17, 0.12, 0.098
  intrinsic density, central valley only, fixed gap (cm^-3): 3.53e+06, 7.58e+12, 1.27e+15
  drift / thermal speed (%): 2.03, 0.677, 0.429
all good
```
